**Cutoff-induced force peak in a Tersoff–Brenner bond and its removal by ellipse screening**

For E = ½Σ w_ij[V_R − b_ij V_A], a radial switch on [R1, R1+Δ] forces a peak tension of at least W/Δ, where W is the binding energy left at R1, while the unswitched bond peaks at F* = D_b γ S^(−1/(S−1)), with D_b the depth, γ the attractive exponent and S the shape parameter. The program asserts the closed forms for F*, the windowed force, its midpoint value, initial slope and narrow limit against finite differences, and the bound for four switch shapes. It asserts the geometric meaning of the screening parameter C and the obtuse-angle lemma on random triangles, and the constancy of the screening factors along a C–H pull in methane. For that pull, frozen-core CCSD/cc-pVDZ gives a maximum force of 4.805 eV/Å and a fitted Morse curve 4.595 eV/Å, whereas cosine windows of width 0.3, 0.5 and 1.0 Å from 1.6 Å, applied to this Morse curve at fixed bond order, give 15.64, 9.47 and 5.44 eV/Å. For a dilated honeycomb with round model parameters, explicit lattice sums are asserted to match the derived force, with a peak of 19.66 eV/Å for the 1.7–2.0 Å window and F* = 5.11 eV/Å with screening. For a trimer opened through the screening range the switching-force formula is asserted against finite differences, and the mean excess force is −18.56 eV/Å, so in this model a large switching force returns where the screening factor itself changes.

## Check in Python

```python
# Result under test: in E = 1/2 sum w_ij [V_R - b_ij V_A], a radial switch w=f(r) on
# [R1,R2] forces peak tension >= W/Delta (W = binding left at R1, Delta = R2-R1).
# Ellipse screening (parameter C, factor 0 below CMIN, 1 above CMAX) restores the bare
# maximum F* = D_b*gamma*S^(-1/(S-1)) when bond angles are obtuse and stay fixed; where the
# screening factor itself switches a large switching force can return.
# V_R = D exp(-alpha x)/(S-1), V_A = D S exp(-gamma x)/(S-1), x=r-r0, gamma=beta sqrt(2/S),
# alpha=S gamma, b=(1+zeta)^(-DELTA_B), g=G0(1+cos)^2. F=dE/dr. Units eV, angstrom (A).
import numpy as np
from scipy.constants import physical_constants, e, angstrom
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, cc

HARTREE = physical_constants['Hartree energy in eV'][0]
NN = e / angstrom * 1e9
CMIN, CMAX, DELTA_B, G0 = 1.5, 2.5, 0.5, 0.3

class Bond:
    def __init__(s, D, r0, beta, S):
        s.D, s.r0, s.S = D, r0, S
        s.ga = beta * np.sqrt(2 / S); s.al = S * s.ga
    def VR(s, r): return s.D / (s.S - 1) * np.exp(-s.al * (r - s.r0))
    def VA(s, r): return s.D * s.S / (s.S - 1) * np.exp(-s.ga * (r - s.r0))
    def V(s, r, b=1.0): return s.VR(r) - b * s.VA(r)
    def dV(s, r, b=1.0): return -s.al * s.VR(r) + b * s.ga * s.VA(r)
    def d2V(s, r): return s.al**2 * s.VR(r) - s.ga**2 * s.VA(r)
    def closed(s, b=1.0):  # depth, minimum, inflection, maximum force
        Db = s.D * b**(s.S / (s.S - 1)); q = (s.S - 1) * s.ga
        rb = s.r0 - np.log(b) / q
        return Db, rb, rb + np.log(s.S) / q, Db * s.ga * s.S**(-1 / (s.S - 1))

def cut(r, a, b): return 0.5 * (1 + np.cos(np.pi * np.clip((r - a) / (b - a), 0, 1)))
def dcut(r, a, b): return -np.pi / (2 * (b - a)) * np.sin(np.pi * np.clip((r - a) / (b - a), 0, 1))
def fd(fun, x, h=1e-5): return (fun(x + h) - fun(x - h)) / (2 * h)
def peak(fun, a, b):
    xs = np.linspace(a, b, 4001); i = int(np.argmax(fun(xs)))
    o = minimize_scalar(lambda x: -fun(x), bounds=(xs[max(i - 1, 0)], xs[min(i + 1, 4000)]),
                        method='bounded', options={'xatol': 1e-10})
    return o.x, -o.fun
def c_matrix(pos, i):  # C for pair (i,j=row) and third atom k=column, from distances
    r2 = ((pos[:, None] - pos[None])**2).sum(-1)
    rij = r2[i].copy(); rij[i] = 1.0
    xa, xb = r2[i][None, :] / rij[:, None], r2 / rij[:, None]
    den = 1 - (xa - xb)**2; num = 2 * (xa + xb) - (xa - xb)**2 - 1
    ok = den > 1e-12; ok[:, i] = False; np.fill_diagonal(ok, False)
    return np.where(ok, num / np.where(ok, den, 1.0), np.inf)
def screen(pos, i): return np.prod(1 - cut(c_matrix(pos, i), CMIN, CMAX), axis=1)

# shape factor of the bare maximum force, from numerical differentiation
for S in (1.05, 1.25, 1.6, 2.0):
    t = Bond(1.0, 1.0, 1.0, S); rp, fp = peak(lambda r: fd(t.V, r), 1.0, 4.0)
    assert abs(fp - t.closed()[3]) < 1e-7 and abs(rp - t.closed()[2]) < 2e-3
    assert 0.5 - 1e-7 < fp < np.sqrt(2) / np.e
print("F*/(beta D_b): S=2 %.4f, S=1.25 %.4f, S->1 %.4f" % (
    Bond(1, 1, 1, 2).closed()[3], Bond(1, 1, 1, 1.25).closed()[3], np.sqrt(2) / np.e))

# geometry of C and the Thales lemma on random triangles
rng = np.random.default_rng(1)
for _ in range(1500):
    p = rng.normal(size=(3, 3)); C = c_matrix(p, 0)[1, 2]
    R = np.linalg.norm(p[1] - p[0]); u = (p[1] - p[0]) / R; m = p[2] - (p[0] + p[1]) / 2
    x = m @ u; y2 = m @ m - x * x
    if abs(x) < 0.499 * R: assert abs(C / (y2 / (R * R / 4 - x * x)) - 1) < 1e-6
    assert ((p[0] - p[2]) @ (p[1] - p[2]) < 0) == (C < 1)
    if (p[1] - p[0]) @ (p[2] - p[0]) < 0: assert np.isinf(C)

# ---------- A: CH4, frozen-core CCSD/cc-pVDZ, rigid pull of one C-H bond
R_FIX = 1.10
dirs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
def ch4(r): return np.vstack([np.zeros(3), r * dirs[0], R_FIX * dirs[1:]])
def energy(sym, pos, spin):
    mol = gto.M(atom=[(a, tuple(q)) for a, q in zip(sym, pos)], basis='cc-pvdz', spin=spin, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.chkfile = None; mf.conv_tol = 1e-10; mf.kernel(); assert mf.converged
    if mol.nelectron == 1: return mf.e_tot * HARTREE
    c = (cc.UCCSD if spin else cc.CCSD)(mf, frozen=1)
    c.incore_complete = True; c.conv_tol = 1e-8; c.conv_tol_normt = 1e-6
    c.kernel(); assert c.converged
    return c.e_tot * HARTREE
e_frag = energy('CHHH', np.delete(ch4(1.0), 1, axis=0), 1) + energy('H', np.zeros((1, 3)), 1)
rs = np.linspace(1.0, 1.8, 9)
es = np.array([energy('CHHHH', ch4(r), 0) for r in rs]) - e_frag
ymap = lambda r: np.exp(-1.8 * (r - 1.1))
P = np.polynomial.Polynomial.fit(ymap(rs), es, 8); dP = P.deriv()
Ecc = lambda r: P(ymap(r)); Fcc = lambda r: -1.8 * ymap(r) * dP(ymap(r))
re = brentq(Fcc, 1.03, 1.2); De = -Ecc(re); k = fd(Fcc, re)
rcc, fcc = peak(Fcc, 1.2, 1.75)
direct = (energy('CHHHH', ch4(rcc + 0.01), 0) - energy('CHHHH', ch4(rcc - 0.01), 0)) / 0.02
assert abs(direct - fcc) < 0.02   # interpolation plus step error
beta = np.sqrt(k / (2 * De)); M = Bond(De, re, beta, 2.0); _, _, rM, fM = M.closed()
assert abs(fd(M.dV, re) / k - 1) < 1e-6 and abs(fM / fcc - 1) < 0.15
print("A: fixed C-H %.2f A; CCSD E-E_frag (eV) at r=1.0..1.8 A step 0.1:" % R_FIX)
print("   " + " ".join("%.3f" % v for v in es))
print("CCSD r_e %.4f A, D %.3f eV, k %.2f eV/A^2, beta %.4f 1/A" % (re, De, k, beta))
print("CCSD max force %.3f eV/A = %.2f nN at %.3f A (direct difference %.3f eV/A)" % (fcc, fcc * NN, rcc, direct))
print("Morse F* %.3f eV/A = %.2f nN at %.3f A, ratio to CCSD %.3f" % (fM, fM * NN, rM, fM / fcc))
R1 = 1.6; Wm, Wc = -M.V(R1), -Ecc(R1)
Fw = lambda r, d: cut(r, R1, R1 + d) * M.dV(r) + dcut(r, R1, R1 + d) * M.V(r)
print("R1 %.1f A: W Morse %.3f eV, W CCSD %.3f eV, V' %.3f eV/A, V'' %.3f eV/A^2" % (R1, Wm, Wc, M.dV(R1), M.d2V(R1)))
shapes = [lambda t: 1 - t, lambda t: 1 - 3 * t**2 + 2 * t**3, lambda t: 1 - 10 * t**3 + 15 * t**4 - 6 * t**5]
for d in (0.3, 0.5, 1.0):
    Ew = lambda r: cut(r, R1, R1 + d) * M.V(r)
    xs = np.linspace(R1, R1 + d, 41)[1:-1]
    assert np.max(abs(fd(Ew, xs) - Fw(xs, d))) < 1e-5
    mid = R1 + d / 2; fmid = M.dV(mid) / 2 + np.pi * abs(M.V(mid)) / (2 * d)
    assert abs(fd(Ew, mid) - fmid) < 1e-5
    slope = M.d2V(R1) + np.pi**2 * Wm / (2 * d * d); h = 1e-4
    assert abs((Ew(R1 + 2 * h) - 2 * Ew(R1 + h) + Ew(R1)) / h**2 / slope - 1) < 5e-3
    rp, fp = peak(lambda r: Fw(r, d), R1, R1 + d); assert fp > Wm / d
    tt = np.linspace(0, 1, 4001)
    for sh in shapes: assert np.gradient(sh(tt) * M.V(R1 + d * tt), d * tt).max() > Wm / d
    if d < 0.6: assert fp > 1.3 * fcc
    print("Delta %.1f A: peak %.2f eV/A = %.1f nN at %.3f A, /CCSD max %.2f" % (d, fp, fp * NN, rp, fp / fcc))
    print("   W/Delta Morse %.2f, CCSD %.2f, midpoint %.2f eV/A; slope at R1+ %.1f eV/A^2" % (Wm / d, Wc / d, fmid, slope))
assert Wc / 0.3 > 1.5 * fcc
tt = np.linspace(R1, R1 + 0.002, 2001)
narrow = np.gradient(cut(tt, R1, R1 + 0.002) * M.V(tt), tt).max() / (np.pi * Wm / 0.004)
assert abs(narrow - 1) < 5e-3
dcrit = brentq(lambda d: peak(lambda r: Fw(r, d), R1, R1 + d)[1] - fM, 0.3, 6.0)
print("Delta 0.002 A: peak/(pi W/2Delta) %.4f" % narrow)
print("width W_CCSD/F_CCSD %.3f A; cosine peak exceeds F* below width %.3f A" % (Wc / fcc, dcrit))
for r in np.linspace(1.0, 5.0, 41):
    Sm = np.array([screen(ch4(r), i) for i in range(5)])
    assert np.all(Sm[0, 1:] == 1) and all(Sm[i, j] == 0 for i in range(1, 5) for j in range(1, 5) if i != j)
chh = c_matrix(ch4(R_FIX), 1)[2, 0]; assert abs(chh - 0.5) < 1e-10
print("C(H-H via C): %.4f at 1.10 A, %.4f at 3.0 A" % (chh, c_matrix(ch4(3.0), 1)[2, 0]))

# ---------- B: honeycomb with round model parameters, explicit site sums
B = Bond(7.0, 1.3, 2.0, 1.25); IN, OUT = (1.7, 2.0), (4.0, 5.0)
g = lambda c: G0 * (1 + c)**2
def weights(pos, i, mode):
    r = np.linalg.norm(pos - pos[i], axis=1); fi, fo = cut(r, *IN), cut(r, *OUT)
    if mode == 'radial': return fi
    if mode == 'long': return fo
    s = fo * screen(pos, i)
    return s if mode == 'screened' else fi + (1 - fi) * s
def site(pos, i, w):
    m = w > 0; m[i] = False
    if not m.any(): return 0.0
    v = pos[m] - pos[i]; r = np.linalg.norm(v, axis=1); n = v / r[:, None]
    G = g(n @ n.T); np.fill_diagonal(G, 0)
    return 0.5 * np.sum(w[m] * B.V(r, (1 + G @ w[m])**-DELTA_B))
lat = np.array([[np.sqrt(3) * (a + b / 2), 1.5 * b + c] for a in range(-8, 9) for b in range(-8, 9) for c in (0, 1)])
lat = lat[np.argsort(np.linalg.norm(lat, axis=1))]; lat = lat[np.linalg.norm(lat, axis=1) < 6.01]
def e_bond(r, mode): return site(r * lat, 0, weights(r * lat, 0, mode)) / 1.5
g120 = g(-0.5); b0 = (1 + 2 * g120)**-DELTA_B; Db, rb, rstar, fstar = B.closed(b0)
def F_formula(r, win):
    f = cut(r, *win); z = 2 * g120 * f; b = (1 + z)**-DELTA_B
    return f * B.dV(r, b) + dcut(r, *win) * (B.V(r, b) + DELTA_B * z / (1 + z) * b * B.VA(r))
for r in np.arange(1.2013, 5.2, 0.03):
    assert abs(fd(lambda x: e_bond(x, 'radial'), r) - F_formula(r, IN)) < 1e-5
    for mode in ('screened', 'combined'):
        fs = fd(lambda x: e_bond(x, mode), r); assert abs(fs - F_formula(r, OUT)) < 1e-5
        if r < OUT[0]: assert abs(fs - B.dV(r, b0)) < 1e-5
o = minimize_scalar(lambda x: e_bond(x, 'screened'), bounds=(1.25, 1.6), method='bounded', options={'xatol': 1e-9})
assert abs(o.x - rb) < 1e-5 and abs(o.fun + Db) < 1e-8
o = minimize_scalar(lambda x: -fd(lambda y: e_bond(y, 'screened'), x), bounds=(1.5, 2.3), method='bounded')
assert abs(-o.fun - fstar) < 1e-5 and abs(o.x - rstar) < 2e-3
rp, fp = peak(lambda r: F_formula(r, IN), *IN)
_, fpb = peak(lambda r: cut(r, *IN) * B.dV(r, b0) + dcut(r, *IN) * B.V(r, b0), *IN)
W = -e_bond(IN[0], 'radial'); Wo = -e_bond(OUT[0], 'screened'); _, fo = peak(lambda r: F_formula(r, OUT), *OUT)
assert fpb > fp > W / 0.3 > 2 * fstar and fo < 0.05 * fstar
e_long = e_bond(rb, 'long'); assert abs(e_long + Db) > 1.0
dist = np.linalg.norm(lat, axis=1); cm = c_matrix(lat, 0).min(axis=1)
c2, c3 = cm[abs(dist - np.sqrt(3)) < 1e-9].max(), cm[abs(dist - 2) < 1e-9].max()
cfar = cm[(dist > 2.01) & (dist < 4.3)].max()
assert abs(c2 - 1 / np.tan(np.pi / 3)**2) < 1e-10 and abs(c3 - 1) < 1e-10 and cfar < 1
print("B: D %.1f eV, r0 %.1f A, beta 2.0 1/A, S %.2f, delta %.1f, g0 %.1f" % (B.D, B.r0, B.S, DELTA_B, G0))
print("windows %.1f-%.1f A and %.1f-%.1f A, Cmin %.1f, Cmax %.1f" % (*IN, *OUT, CMIN, CMAX))
print("gamma %.4f 1/A, alpha %.4f 1/A, g(120) %.4f, zeta %.3f, b %.4f" % (B.ga, B.al, g120, 2 * g120, b0))
print("D_b %.4f eV, r_b %.4f A, r* %.4f A, F* %.4f eV/A = %.2f nN" % (Db, rb, rstar, fstar, fstar * NN))
print("radial: W(1.7) %.4f eV, W/Delta %.2f eV/A" % (W, W / 0.3))
print("radial peak %.2f eV/A = %.1f nN at %.3f A, /F* %.2f; fixed-b peak %.2f eV/A" % (fp, fp * NN, rp, fp / fstar, fpb))
print("screened lattice-sum peak %.4f eV/A at %.3f A" % (-o.fun, o.x))
print("outer window: W(4.0) %.4f eV, peak %.4f eV/A" % (Wo, fo))
print("long window unscreened: site energy/1.5 at r_b %.3f eV (screened %.3f eV)" % (e_long, e_bond(rb, 'screened')))
print("smallest C: shell 2 %.4f, shell 3 %.4f, farther shells at most %.4f" % (c2, c3, cfar))

# trimer with legs L, base u opened through the screening range
L = rb
def tri(u): hgt = np.sqrt(L * L - u * u / 4); return np.array([[0, 0], [-u / 2, hgt], [u / 2, hgt]])
def e_tri(u): p = tri(u); return sum(site(p, i, weights(p, i, 'screened')) for i in range(3))
def e_frozen(u, w):
    Wt = np.array([[0, 1, 1], [1, 0, w], [1, w, 0]], float)
    return sum(site(tri(u), i, Wt[i]) for i in range(3))
u1, u2 = 2 * L / np.sqrt(1 + CMAX), 2 * L / np.sqrt(1 + CMIN)
sb = lambda u: screen(tri(u), 1)[2]
assert sb(u1 - 1e-3) == 1 and 0 < sb(u1 + 1e-3) < 1 and 0 < sb(u2 - 1e-3) < 1 and sb(u2 + 1e-3) == 0
excess, switch = [], []
for u in np.linspace(u1, u2, 41)[1:-1]:
    w = sb(u); gi = g(u / (2 * L)); dS = dcut(4 * L * L / u**2 - 1, CMIN, CMAX) * 8 * L * L / u**3
    term = dS * (B.V(u, (1 + gi)**-DELTA_B) + DELTA_B * gi * (1 + w * gi)**(-DELTA_B - 1) * B.VA(L))
    tot = fd(e_tri, u)
    assert abs(tot - fd(lambda x: e_frozen(x, w), u) - term) < 1e-4
    switch.append(term); excess.append(tot - fd(lambda x: e_frozen(x, 1.0), u))
dE = e_frozen(u2, 0.0) - e_frozen(u2, 1.0); mean = dE / (u2 - u1)
assert mean < -fstar and min(excess) < mean
print("trimer: L %.4f A, u1 %.4f A, u2 %.4f A, angles %.1f to %.1f deg" % (
    L, u1, u2, np.degrees(2 * np.arcsin(u1 / 2 / L)), np.degrees(2 * np.arcsin(u2 / 2 / L))))
print("E(w=0)-E(w=1) at u2 %.3f eV, mean excess force %.2f eV/A" % (dE, mean))
print("extreme excess %.2f eV/A, extreme switching term %.2f eV/A" % (min(excess), min(switch)))
print("1 eV/A = %.4f nN" % NN)
print("success")
```

Output:

```
F*/(beta D_b): S=2 0.5000, S=1.25 0.5181, S->1 0.5203
A: fixed C-H 1.10 A; CCSD E-E_frag (eV) at r=1.0..1.8 A step 0.1:
   -4.701 -4.922 -4.786 -4.454 -4.022 -3.549 -3.071 -2.609 -2.177
CCSD r_e 1.1027 A, D 4.922 eV, k 34.32 eV/A^2, beta 1.8672 1/A
CCSD max force 4.805 eV/A = 7.70 nN at 1.516 A (direct difference 4.804 eV/A)
Morse F* 4.595 eV/A = 7.36 nN at 1.474 A, ratio to CCSD 0.956
R1 1.6 A: W Morse 3.121 eV, W CCSD 3.071 eV, V' 4.393 eV/A, V'' -2.845 eV/A^2
Delta 0.3 A: peak 15.64 eV/A = 25.1 nN at 1.721 A, /CCSD max 3.25
   W/Delta Morse 10.40, CCSD 10.24, midpoint 15.02 eV/A; slope at R1+ 168.3 eV/A^2
Delta 0.5 A: peak 9.47 eV/A = 15.2 nN at 1.768 A, /CCSD max 1.97
   W/Delta Morse 6.24, CCSD 6.14, midpoint 8.42 eV/A; slope at R1+ 58.8 eV/A^2
Delta 1.0 A: peak 5.44 eV/A = 8.7 nN at 1.776 A, /CCSD max 1.13
   W/Delta Morse 3.12, CCSD 3.07, midpoint 3.42 eV/A; slope at R1+ 12.6 eV/A^2
Delta 0.002 A: peak/(pi W/2Delta) 0.9995
width W_CCSD/F_CCSD 0.639 A; cosine peak exceeds F* below width 1.498 A
C(H-H via C): 0.5000 at 1.10 A, 0.4149 at 3.0 A
B: D 7.0 eV, r0 1.3 A, beta 2.0 1/A, S 1.25, delta 0.5, g0 0.3
windows 1.7-2.0 A and 4.0-5.0 A, Cmin 1.5, Cmax 2.5
gamma 2.5298 1/A, alpha 3.1623 1/A, g(120) 0.0750, zeta 0.150, b 0.9325
D_b 4.9358 eV, r_b 1.4105 A, r* 1.7633 A, F* 5.1145 eV/A = 8.19 nN
radial: W(1.7) 3.9609 eV, W/Delta 13.20 eV/A
radial peak 19.66 eV/A = 31.5 nN at 1.838 A, /F* 3.84; fixed-b peak 20.00 eV/A
screened lattice-sum peak 5.1145 eV/A at 1.763 A
outer window: W(4.0) 0.0298 eV, peak 0.0719 eV/A
long window unscreened: site energy/1.5 at r_b 11.783 eV (screened -4.936 eV)
smallest C: shell 2 0.3333, shell 3 1.0000, farther shells at most 0.0714
trimer: L 1.4105 A, u1 1.5079 A, u2 1.7841 A, angles 64.6 to 78.5 deg
E(w=0)-E(w=1) at u2 -5.127 eV, mean excess force -18.56 eV/A
extreme excess -29.09 eV/A, extreme switching term -28.40 eV/A
1 eV/A = 1.6022 nN
success
```
